# Does a low interface energy mean strong adhesion?: verification in Python

```python
# Result under test: W = gamma_A + gamma_B - gamma_AB.
# W: ideal work of separation; gamma_A, gamma_B: surface energies;
# gamma_AB: interface energy (all per area). Hence a low gamma_AB does not
# by itself imply a large W.
# Model: square atomic layers in ABAB stacking, Morse bonds between layers.
# All bonds share one shape; their depths are D_A, D_B (like) and D_AB (cross).
# Bonds inside a layer are unchanged by separation and are left out.
# Internal units: eV and nm. Printed energies per area: J/m^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

side = 0.256            # lateral lattice constant and Morse bond length, nm
alpha = 20.0            # Morse decay constant, 1/nm
area = side**2          # area per atom in a layer, nm^2
to_J = const.e / 1e-18  # eV/nm^2 -> J/m^2
to_GPa = const.e / 1e-27 / 1e9
REACH = 8               # layers beyond this distance do not interact
N = 12                  # layers per crystal

index = np.arange(-7, 8)
gx, gy = np.meshgrid(index, index)


def lateral_squares(shift_x, shift_y):
    return (side**2 * ((gx + shift_x)**2 + (gy + shift_y)**2)).ravel()


rho2 = np.array([lateral_squares(0, 0), lateral_squares(0.5, 0.5)])


def layer_bond(z, parity):
    """Energy and slope of one atom against a whole layer, unit depth."""
    z = np.atleast_1d(np.asarray(z, float))
    r = np.sqrt(z[:, None]**2 + rho2[parity])
    x = np.exp(-alpha * (r - side))
    energy = (x * x - 2 * x).sum(axis=1)
    slope = (-2 * alpha * (x * x - x) * z[:, None] / r).sum(axis=1)
    return energy, slope


steps = np.arange(1, REACH + 1)


def bulk_stress(h):
    return np.sum(steps * layer_bond(steps * h, steps % 2)[1])


spacing = brentq(bulk_stress, 0.15, 0.20, xtol=1e-15)
bulk_unit = layer_bond(steps * spacing, steps % 2)[0]


class Stack:
    """Layers of type A or B; closed=True repeats the stack periodically."""

    def __init__(self, types, depths, closed=False):
        n = len(types)
        self.n = n
        self.n_gaps = n if closed else n - 1
        rows, depth, parity, first, second = [], [], [], [], []
        for i in range(n):
            for m in range(1, REACH + 1):
                if not closed and i + m >= n:
                    break
                j = (i + m) % n
                row = np.zeros(self.n_gaps)
                row[(i + np.arange(m)) % n] = 1
                rows.append(row)
                depth.append(depths["".join(sorted(types[i] + types[j]))])
                parity.append(m % 2)
                first.append(i)
                second.append(j)
        self.rows, self.depth = np.array(rows), np.array(depth)
        self.parity = np.array(parity)
        self.first, self.second = np.array(first), np.array(second)

    def energy(self, gaps):
        e, slope = layer_bond(self.rows @ gaps, self.parity)
        return self.depth @ e, self.rows.T @ (self.depth * slope)

    def rigid(self):
        return self.energy(np.full(self.n_gaps, spacing))[0]

    def relaxed(self):
        start = np.full(self.n_gaps, spacing)
        fit = minimize(self.energy, start, jac=True, method="BFGS",
                       options={"gtol": 1e-7})
        assert np.max(np.abs(self.energy(fit.x)[1])) < 1e-4  # eV/nm
        return fit.fun

    def stiffness(self):
        """Force constant of one atom per layer for motion along the normal."""
        z = self.rows @ np.full(self.n_gaps, spacing)
        d = 1e-5
        curve = (layer_bond(z + d, self.parity)[1]
                 - layer_bond(z - d, self.parity)[1]) / (2 * d)
        k = np.zeros(self.n)
        np.add.at(k, self.first, self.depth * curve)
        np.add.at(k, self.second, self.depth * curve)
        return k


def averaged_bond(z):
    """Atom-layer energy averaged over every lateral shift, unit depth."""
    def part(k):
        return (z / k + 1 / k**2) * np.exp(-k * (z - side))
    return 2 * np.pi / area * (part(2 * alpha) - 2 * part(alpha))


# The lateral average is checked by explicit shifted lattice sums.
z_test = 0.21
samples = []
for sx in np.arange(8) / 8:
    for sy in np.arange(8) / 8:
        r = np.sqrt(z_test**2 + lateral_squares(sx - 0.5, sy - 0.5))
        x = np.exp(-alpha * (r - side))
        samples.append(np.sum(x * x - 2 * x))
assert abs(np.mean(samples) / averaged_bond(z_test) - 1) < 1e-4


def incoherent_energy(gap):
    return np.sum(steps * averaged_bond(gap + (steps - 1) * spacing))


loose = minimize_scalar(incoherent_energy, bounds=(0.15, 0.35),
                        method="bounded", options={"xatol": 1e-9})
assert 0.151 < loose.x < 0.349

anneal = 673.0                                      # K
kT = const.k * anneal / const.e                     # eV


def study(d_a, d_b, d_ab):
    depths = {"AA": d_a, "BB": d_b, "AB": d_ab}
    slab_a, slab_b = Stack("A" * N, depths), Stack("B" * N, depths)
    joined = Stack("A" * N + "B" * N, depths)
    periodic = Stack("A" * N + "B" * N, depths, closed=True)
    bulk_a, bulk_b = d_a * bulk_unit.sum(), d_b * bulk_unit.sum()

    def excesses(e_a, e_b, e_periodic):
        return (np.array([e_a - N * bulk_a, e_b - N * bulk_b,
                          e_periodic - N * (bulk_a + bulk_b)])
                / (2 * area) * to_J)

    ga, gb, gab = excesses(slab_a.rigid(), slab_b.rigid(), periodic.rigid())

    def traction(opening):                          # eV/nm^3
        gaps = np.full(joined.n_gaps, spacing)
        gaps[N - 1] += opening
        return joined.energy(gaps)[1][N - 1] / area

    work = sum(quad(traction, lo, hi, epsabs=1e-11, epsrel=1e-9)[0]
               for lo, hi in [(0, 0.2), (0.2, 0.6), (0.6, 2.0)]) * to_J
    peak = minimize_scalar(lambda u: -traction(u), bounds=(0, 0.2),
                           method="bounded")
    assert abs(traction(0.0)) < 1e-8 * -peak.fun    # joint starts force-free
    assert traction(0.002) > 0 > traction(-0.002)   # and is stable
    assert abs(work - (ga + gb - gab)) < 1e-6       # central result

    # Bond-depth formulas against slabs, periodic stack and traction integral
    g = -np.sum(steps * bulk_unit) / (2 * area) * to_J
    assert abs(ga - d_a * g) < 1e-6 and abs(gb - d_b * g) < 1e-6
    assert abs(gab - (d_a + d_b - 2 * d_ab) * g) < 1e-6
    assert abs(work - 2 * d_ab * g) < 1e-6

    # The balance must survive relaxation of every layer spacing
    ra, rb, rp = slab_a.relaxed(), slab_b.relaxed(), periodic.relaxed()
    ga_r, gb_r, gab_r = excesses(ra, rb, rp)
    work_r = (ra + rb - joined.relaxed()) / area * to_J
    assert abs(work_r - (ga_r + gb_r - gab_r)) < 1e-5

    work_loose = -d_ab * loose.fun / area * to_J
    k_apart = np.concatenate([slab_a.stiffness(), slab_b.stiffness()])
    k_joined = joined.stiffness()
    assert k_apart.min() > 0 and k_joined.min() > 0
    heat = -kT / (2 * area) * np.sum(np.log(k_apart / k_joined)) * to_J
    return dict(ga=ga, gb=gb, gab=gab, W=work, peak=-peak.fun * to_GPa,
                peak_at=peak.x, W_r=work_r, gab_r=gab_r, W_loose=work_loose,
                gab_loose=ga + gb - work_loose, heat=heat, g=g,
                k=(k_apart[N - 1], k_joined[N - 1]))


inputs = {"layered": (0.026, 0.029, 0.025),
          "metal": (0.26, 0.34, 0.23),
          "metal, better cross bonds": (0.26, 0.34, 0.28)}
res = {name: study(*d) for name, d in inputs.items()}
lay, met, better = res.values()

# Oscillator free-energy difference from the classical configuration integral
k1, k2 = lay["k"]


def well(k):
    width = np.sqrt(kT / k)
    return quad(lambda z: np.exp(-k * z * z / (2 * kT)),
                -12 * width, 12 * width, epsabs=1e-13)[0]


assert abs(-kT * np.log(well(k1) / well(k2)) - kT / 2 * np.log(k1 / k2)) < 1e-8

# The misconception fails between pairs, but holds for fixed surfaces.
# joint_weakest compares the joint only with planes deep inside either crystal
assert lay["gab"] < met["gab"] and lay["W"] < met["W"]
assert better["gab"] < met["gab"] and better["W"] > met["W"]
assert abs((better["W"] - met["W"]) - (met["gab"] - better["gab"])) < 1e-6
for p in res.values():
    joint_weakest = p["W"] < 2 * min(p["ga"], p["gb"])
    assert joint_weakest == (p["gab"] > abs(p["ga"] - p["gb"]))
# The ordering survives relaxation and lost registry; that of W also survives
# harmonic vibration along the normal
assert met["W_loose"] - met["heat"] > lay["W"]
assert lay["gab_loose"] < met["gab"]
assert lay["gab_r"] < met["gab_r"] and lay["W_r"] < met["W_r"]

# Stored energy of a film under equal biaxial stress, from 3D elasticity
young, poisson, stress = 400e9, 0.28, 1.5e9         # Pa, -, Pa
biaxial = young / (1 - poisson)
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
stiff = lame * np.ones((3, 3)) + 2 * shear * np.eye(3)
load = np.array([stress, stress, 0.0])
density = 0.5 * load @ np.linalg.solve(stiff, load)
assert abs(density / (stress**2 / biaxial) - 1) < 1e-10

print(f"lateral lattice constant = bond length: {side:.3f} nm")
print(f"Morse decay constant: {alpha:.1f} 1/nm")
print(f"area per atom: {area:.5f} nm^2")
print(f"equilibrium layer spacing: {spacing:.4f} nm")
print(f"surface energy per unit bond depth g: {met['g']:.3f} J/m^2 per eV")
for name, p in res.items():
    da, db, dab = inputs[name]
    print(f"[{name}] depths D_A, D_B, D_AB: {da:.3f}, {db:.3f}, {dab:.3f} eV")
    print(f"  gamma_A, gamma_B: {p['ga']:.3f}, {p['gb']:.3f} J/m^2")
    print(f"  gamma_AB: {p['gab']:.3f} J/m^2")
    print(f"  W from traction integral: {p['W']:.3f} J/m^2")
    print(f"  sum gamma_A + gamma_B: {p['ga'] + p['gb']:.3f} J/m^2")
    print(f"  cleavage 2 gamma_A, 2 gamma_B: {2*p['ga']:.3f}, "
          f"{2*p['gb']:.3f} J/m^2")
    print(f"  peak traction: {p['peak']:.2f} GPa at opening "
          f"{p['peak_at']:.4f} nm")
    print(f"  relaxed gamma_AB, W: {p['gab_r']:.4f}, {p['W_r']:.4f} J/m^2")
    print(f"  no registry: gamma_AB, W: {p['gab_loose']:.3f}, "
          f"{p['W_loose']:.3f} J/m^2")
    print(f"  uncoupled harmonic vibration along the normal at unrelaxed spacings lowers W at {anneal:.0f} K by: {p['heat']:.3f} J/m^2"
          f" = {100 * p['heat'] / p['W']:.1f} %")
print(f"gamma_AB ratio metal/layered: {met['gab'] / lay['gab']:.1f}")
print(f"W ratio metal/layered: {met['W'] / lay['W']:.1f}")
print(f"gap without registry: {loose.x:.4f} nm")
print(f"W lost without registry: {100*(1-met['W_loose']/met['W']):.1f} %")
print(f"film Young modulus, Poisson ratio: {young/1e9:.0f} GPa, {poisson:.2f}")
print(f"film stress, biaxial modulus: {stress/1e9:.1f}, {biaxial/1e9:.1f} GPa")
print(f"stored energy density: {density/1e6:.3f} MJ/m^3")
print(f"stored energy of a 100 nm film: {density * 100e-9:.3f} J/m^2")
print(f"threshold thickness for full stress release, layered: {lay['W'] / density * 1e9:.0f} nm")
print(f"threshold thickness for full stress release, metal: {met['W'] / density * 1e9:.0f} nm")
print("done: every assertion held")
```

Output:

```
lateral lattice constant = bond length: 0.256 nm
Morse decay constant: 20.0 1/nm
area per atom: 0.06554 nm^2
equilibrium layer spacing: 0.1660 nm
surface energy per unit bond depth g: 7.218 J/m^2 per eV
[layered] depths D_A, D_B, D_AB: 0.026, 0.029, 0.025 eV
  gamma_A, gamma_B: 0.188, 0.209 J/m^2
  gamma_AB: 0.036 J/m^2
  W from traction integral: 0.361 J/m^2
  sum gamma_A + gamma_B: 0.397 J/m^2
  cleavage 2 gamma_A, 2 gamma_B: 0.375, 0.419 J/m^2
  peak traction: 2.74 GPa at opening 0.0526 nm
  relaxed gamma_AB, W: 0.0360, 0.3547 J/m^2
  no registry: gamma_AB, W: 0.182, 0.215 J/m^2
  uncoupled harmonic vibration along the normal at unrelaxed spacings lowers W at 673 K by: 0.086 J/m^2 = 23.9 %
[metal] depths D_A, D_B, D_AB: 0.260, 0.340, 0.230 eV
  gamma_A, gamma_B: 1.877, 2.454 J/m^2
  gamma_AB: 1.011 J/m^2
  W from traction integral: 3.320 J/m^2
  sum gamma_A + gamma_B: 4.331 J/m^2
  cleavage 2 gamma_A, 2 gamma_B: 3.754, 4.909 J/m^2
  peak traction: 25.17 GPa at opening 0.0526 nm
  relaxed gamma_AB, W: 1.0059, 3.2560 J/m^2
  no registry: gamma_AB, W: 2.350, 1.981 J/m^2
  uncoupled harmonic vibration along the normal at unrelaxed spacings lowers W at 673 K by: 0.077 J/m^2 = 2.3 %
[metal, better cross bonds] depths D_A, D_B, D_AB: 0.260, 0.340, 0.280 eV
  gamma_A, gamma_B: 1.877, 2.454 J/m^2
  gamma_AB: 0.289 J/m^2
  W from traction integral: 4.042 J/m^2
  sum gamma_A + gamma_B: 4.331 J/m^2
  cleavage 2 gamma_A, 2 gamma_B: 3.754, 4.909 J/m^2
  peak traction: 30.64 GPa at opening 0.0526 nm
  relaxed gamma_AB, W: 0.2873, 3.9746 J/m^2
  no registry: gamma_AB, W: 1.919, 2.412 J/m^2
  uncoupled harmonic vibration along the normal at unrelaxed spacings lowers W at 673 K by: 0.089 J/m^2 = 2.2 %
gamma_AB ratio metal/layered: 28.0
W ratio metal/layered: 9.2
gap without registry: 0.2151 nm
W lost without registry: 40.3 %
film Young modulus, Poisson ratio: 400 GPa, 0.28
film stress, biaxial modulus: 1.5, 555.6 GPa
stored energy density: 4.050 MJ/m^3
stored energy of a 100 nm film: 0.405 J/m^2
threshold thickness for full stress release, layered: 89 nm
threshold thickness for full stress release, metal: 820 nm
done: every assertion held
```
